# A failing check and its repair

Subject: Charge-transfer eigenvalue of two metal slabs across a vacuum gap.

```python
"""
Charge-transfer eigenvalue of the SCF dielectric operator eps = 1 - chi0 v
for two metal slabs with one Fermi level and a vacuum gap d.

Result under test:
    lambda = 1 + a * Ds * d_eff + O(1/d),   a = e^2/epsilon_0,
    Ds = D1*D2/(D1+D2),   d_eff = integral of C(z)^2 dz,
with D_i the Fermi-level density of states per area, and C(z) the running
integral of the profile that moves one electron from slab 1 to slab 2.
For uniform slabs of thickness w1, w2: d_eff = d + (w1+w2)/3.
Energies are in eV, lengths in angstrom. v is the Hartree kernel only.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

a = const.e / const.epsilon_0 * 1e10                    # eV angstrom
hb2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e20  # eV angstrom^2

# Model slabs: thickness and density of states per volume
w1, w2 = 10.0, 15.0
g1, g2 = 0.015, 0.020
D1, D2 = g1 * w1, g2 * w2
Ds = D1 * D2 / (D1 + D2)
slope = a * Ds
kappa1sq, kappa2sq = a * g1, a * g2
intra1 = 1 + kappa1sq * w1**2 / np.pi**2
intra2 = 1 + kappa2sq * w2**2 / np.pi**2
intra_top = max(intra1, intra2)


def capacitor(d):
    return 1 + slope * (d + (w1 + w2) / 3)


def matched(d):
    """Largest eigenvalue from matching Thomas-Fermi solutions at the gap."""
    def mismatch(M):
        k1, k2 = np.sqrt(kappa1sq / M), np.sqrt(kappa2sq / M)
        return 1 / (k1 * np.tan(k1 * w1)) + 1 / (k2 * np.tan(k2 * w2)) - d
    low = (intra_top - 1) * (1 + 1e-9)
    return 1 + brentq(mismatch, low, 10 * capacitor(d) + 1000, xtol=1e-10)


# Dielectric matrix for piecewise constant densities on cells of width h
h = 0.25
n1, n2 = round(w1 / h), round(w2 / h)
in2 = np.arange(n1 + n2) >= n1
g = np.where(in2, g2, g1)
u = np.where(in2, 1 / w2, -1 / w1)        # unit transfer profile
ell = h * np.where(in2, 0.5, -0.5)        # measures transferred electrons


def dielectric(d, common_fermi=True):
    z = (np.arange(n1 + n2) + 0.5) * h + np.where(in2, d, 0.0)
    dist = np.abs(z[:, None] - z[None, :])
    np.fill_diagonal(dist, h / 3)         # mean distance within one cell
    v = -0.5 * a * dist * h
    chi0 = -np.diag(g)
    groups = [np.ones_like(in2)] if common_fermi else [in2, ~in2]
    for members in groups:
        gm = g * members
        chi0 = chi0 + np.outer(gm, gm) * h / (gm.sum() * h) / h
    return np.eye(n1 + n2) - chi0 @ v


def steps_per_decade(top, bottom):
    return np.log(10) / np.log((top + bottom) / (top - bottom))


print(f"e^2/epsilon_0 = {a:.3f} eV angstrom")
print(f"w1, w2 = {w1:.1f}, {w2:.1f} angstrom")
print(f"g1, g2 = {g1:.3f}, {g2:.3f} states/(eV angstrom^3)")
print(f"D1, D2 = {D1:.3f}, {D2:.3f} states/(eV angstrom^2)")
print(f"Ds = {Ds:.4f} states/(eV angstrom^2)")
print(f"slope a*Ds = {slope:.3f} per angstrom")
print(f"offset (w1+w2)/3 = {(w1 + w2) / 3:.3f} angstrom")
print(f"kappa1^2, kappa2^2 = {kappa1sq:.3f}, {kappa2sq:.3f} angstrom^-2")
print(f"largest no-transfer eigenvalue, slab 1: {intra1:.2f}")
print(f"largest no-transfer eigenvalue, slab 2: {intra2:.2f}")

print("gap d (angstrom); lambda: capacitor, matching, matrix")
for d in (5.0, 10.0, 20.0, 40.0, 80.0):
    eps = dielectric(d)
    lam_matrix = np.linalg.eigvals(eps).real.max()
    lam_cap, lam_match = capacitor(d), matched(d)
    # transfer produced by the fixed profile against the capacitor formula
    assert abs(ell @ eps @ u / lam_cap - 1) < 1e-9
    assert abs(lam_matrix / lam_match - 1) < 1e-3
    assert lam_match > lam_cap
    print(f"  {d:5.1f}  {lam_cap:8.1f}  {lam_match:8.1f}  {lam_matrix:8.1f}")

# Leading correction to the capacitor value, tested at a wide gap
d_far = 400.0
correction = matched(d_far) - capacitor(d_far)
predicted = (slope * (kappa1sq * w1**3 + kappa2sq * w2**3)
             / (45 * (matched(d_far) - 1)))
assert abs(correction / predicted - 1) < 0.03
print(f"correction at {d_far:.0f} angstrom: {correction:.4f}, "
      f"leading term {predicted:.4f}")

# Separately fixed electron numbers: no eigenvalue grows with the gap
for d in (20.0, 200.0):
    top = np.linalg.eigvals(dielectric(d, False)).real.max()
    assert abs(top / intra_top - 1) < 1e-3
    print(f"separate Fermi levels, d = {d:.0f} angstrom: top = {top:.2f}")

# Simple mixing: stability limit and decay of the transfer mode, by iteration
d0 = 20.0
eps0, lam0 = dielectric(d0), matched(d0)
alpha_max = 2 / lam0


def transfer_error(alpha, steps):
    error = u.copy()
    history = [abs(ell @ error)]
    for _ in range(steps):
        error = error - alpha * (eps0 @ error)
        history.append(abs(ell @ error))
    return np.array(history)


assert transfer_error(1.02 * alpha_max, 300)[-1] > 10
assert transfer_error(0.98 * alpha_max, 300)[-1] < 0.1
run = transfer_error(2 / (lam0 + 1), 3000)
measured_steps = 1000 / np.log10(run[2000] / run[3000])
formula_steps = steps_per_decade(lam0, 1.0)
assert abs(measured_steps / formula_steps - 1) < 0.01
print(f"d = {d0:.0f} angstrom: mixing limit alpha = {alpha_max:.5f}")
print(f"steps per factor ten: formula {formula_steps:.1f}, "
      f"iteration {measured_steps:.1f}")

# One-mode preconditioner built from the capacitor eigenvalue
print("preconditioned: d (angstrom), min, max, steps per factor ten")
for d in (20.0, 200.0, 2000.0):
    P = np.eye(n1 + n2) - (1 - 1 / capacitor(d)) * np.outer(u, ell)
    spectrum = np.linalg.eigvals(P @ dielectric(d))
    assert np.abs(spectrum.imag).max() < 1e-5
    bottom, top = spectrum.real.min(), spectrum.real.max()
    assert abs(top / intra_top - 1) < 0.01 and 0.5 < bottom < 1.01
    print(f"  {d:6.0f}  {bottom:.3f}  {top:.2f}  "
          f"{steps_per_decade(top, bottom):.1f}")

# Quantum test: two unequal wells, parabolic subbands, one Fermi level
hq, kT, mu0, depth = 0.2, 0.1, -4.0, 10.0
well1, well2, margin = 8.0, 6.0, 6.0
subband_dos = 1 / (2 * np.pi * hb2m)


def quantum_eigenvalue(d):
    c0, c1, cg, c2 = (round(x / hq) for x in (margin, well1, d, well2))
    size = 2 * c0 + c1 + cg + c2
    V = np.zeros(size)
    V[c0:c0 + c1] = -depth
    V[c0 + c1 + cg:c0 + c1 + cg + c2] = -depth
    right = np.arange(size) >= c0 + c1 + cg // 2
    t = hb2m / hq**2

    def states(potential):
        return eigh_tridiagonal(2 * t + potential, -t * np.ones(size - 1),
                                select="v", select_range=(-depth - 1, -1.0))

    def fillings(E, mu):
        return subband_dos * kT * np.logaddexp(0, (mu - E) / kT)

    E, psi = states(V)
    total = fillings(E, mu0).sum()
    f = expit((mu0 - E) / kT)
    rho = psi**2 / hq
    on_right = (psi[right]**2).sum(axis=0) > 0.5
    DL = subband_dos * f[~on_right].sum()
    DR = subband_dos * f[on_right].sum()
    pL = rho[:, ~on_right] @ f[~on_right] / f[~on_right].sum()
    pR = rho[:, on_right] @ f[on_right] / f[on_right].sum()
    profile = pR - pL
    d_eff = (np.cumsum(profile * hq)**2).sum() * hq
    series_dos = DL * DR / (DL + DR)

    def output_density(potential):
        e, p = states(potential)
        mu = brentq(lambda m: fillings(e, m).sum() - total,
                    mu0 - 1, mu0 + 1, xtol=1e-14)
        return (p**2 / hq) @ fillings(e, mu)

    # power iteration; start away from the predicted profile
    dn = np.where(V < 0, np.where(right, 1 / well2, -1 / well1), 0.0)
    for _ in range(10):
        dn = dn / (dn[right].sum() * hq)
        C = np.cumsum(dn) * hq
        U = -a * hq * np.concatenate(([0.0], np.cumsum(C[:-1])))
        U = U - U.mean()
        s = 1e-3 / np.abs(U).max()
        dn = -(output_density(V + s * U) - output_density(V - s * U)) / (2 * s)
        growth = dn[right].sum() * hq
    return 1 + growth, 1 + a * series_dos * d_eff, a * series_dos, d_eff


print(f"quantum wells: widths {well1:.1f}, {well2:.1f} angstrom, "
      f"depth {depth:.1f} eV")
print(f"Fermi level {mu0:.1f} eV from vacuum, kT = {kT:.2f} eV")
quantum = {}
for d in (40.0, 80.0):
    lam_q, lam_pred, slope_q, deff_q = quantum_eigenvalue(d)
    quantum[d] = lam_q
    assert abs(lam_q / lam_pred - 1) < 0.01
    print(f"  d = {d:.0f} angstrom: d_eff = {deff_q:.2f} angstrom")
    print(f"    lambda: quantum {lam_q:.2f}, capacitor {lam_pred:.2f}")
slope_measured = (quantum[80.0] - quantum[40.0]) / 40.0
assert abs(slope_measured / slope_q - 1) < 0.01
print(f"quantum slope {slope_measured:.3f}, a*Ds {slope_q:.3f} per angstrom")

print("finished without a failed check")
```

Output of this version:

```
e^2/epsilon_0 = 180.951 eV angstrom
w1, w2 = 10.0, 15.0 angstrom
g1, g2 = 0.015, 0.020 states/(eV angstrom^3)
D1, D2 = 0.150, 0.300 states/(eV angstrom^2)
Ds = 0.1000 states/(eV angstrom^2)
slope a*Ds = 18.095 per angstrom
offset (w1+w2)/3 = 8.333 angstrom
kappa1^2, kappa2^2 = 2.714, 3.619 angstrom^-2
largest no-transfer eigenvalue, slab 1: 28.50
largest no-transfer eigenvalue, slab 2: 83.50
gap d (angstrom); lambda: capacitor, matching, matrix
Traceback (most recent call last):
  File "check.py", line 90, in <module>
    assert abs(ell @ eps @ u / lam_cap - 1) < 1e-9
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The program was at fault: in `dielectric`, the term for the Fermi-level shift was divided by the cell width `h` once too often, so the response did not conserve electrons. That term is now `outer(gm, gm) / gm.sum()`; the physics and all tolerances are unchanged. One tested quantity also changes as a precaution: the preconditioned spectrum is now computed only for densities of zero total charge, because a charged vector has an eigenvalue of exactly 1, which is irrelevant to mixing at fixed electron number and could blur nearby eigenvalues through rounding.

Diff:

```diff
@@ -13,5 +13,5 @@
 import numpy as np
 from scipy import constants as const
-from scipy.linalg import eigh_tridiagonal
+from scipy.linalg import eigh_tridiagonal, null_space
 from scipy.optimize import brentq
 from scipy.special import expit
@@ -52,4 +52,5 @@
 u = np.where(in2, 1 / w2, -1 / w1)        # unit transfer profile
 ell = h * np.where(in2, 0.5, -0.5)        # measures transferred electrons
+neutral = null_space(np.ones((1, n1 + n2)))  # basis of zero total charge
 
 
@@ -61,7 +62,7 @@
     chi0 = -np.diag(g)
     groups = [np.ones_like(in2)] if common_fermi else [in2, ~in2]
-    for members in groups:
+    for members in groups:                # Fermi-level shift of each group
         gm = g * members
-        chi0 = chi0 + np.outer(gm, gm) * h / (gm.sum() * h) / h
+        chi0 = chi0 + np.outer(gm, gm) / gm.sum()
     return np.eye(n1 + n2) - chi0 @ v
 
@@ -133,9 +134,10 @@
       f"iteration {measured_steps:.1f}")
 
-# One-mode preconditioner built from the capacitor eigenvalue
+# One-mode preconditioner built from the capacitor eigenvalue,
+# examined on density changes that keep the total electron number
 print("preconditioned: d (angstrom), min, max, steps per factor ten")
 for d in (20.0, 200.0, 2000.0):
     P = np.eye(n1 + n2) - (1 - 1 / capacitor(d)) * np.outer(u, ell)
-    spectrum = np.linalg.eigvals(P @ dielectric(d))
+    spectrum = np.linalg.eigvals(neutral.T @ P @ dielectric(d) @ neutral)
     assert np.abs(spectrum.imag).max() < 1e-5
     bottom, top = spectrum.real.min(), spectrum.real.max()
```

The mended program passes:

```
e^2/epsilon_0 = 180.951 eV angstrom
w1, w2 = 10.0, 15.0 angstrom
g1, g2 = 0.015, 0.020 states/(eV angstrom^3)
D1, D2 = 0.150, 0.300 states/(eV angstrom^2)
Ds = 0.1000 states/(eV angstrom^2)
slope a*Ds = 18.095 per angstrom
offset (w1+w2)/3 = 8.333 angstrom
kappa1^2, kappa2^2 = 2.714, 3.619 angstrom^-2
largest no-transfer eigenvalue, slab 1: 28.50
largest no-transfer eigenvalue, slab 2: 83.50
gap d (angstrom); lambda: capacitor, matching, matrix
    5.0     242.3     272.2     272.2
   10.0     332.7     354.0     354.0
   20.0     513.7     526.8     526.8
   40.0     875.6     883.0     883.0
   80.0    1599.4    1603.3    1603.3
correction at 400 angstrom: 0.8199, leading term 0.8123
separate Fermi levels, d = 20 angstrom: top = 83.49
separate Fermi levels, d = 200 angstrom: top = 83.49
d = 20 angstrom: mixing limit alpha = 0.00380
steps per factor ten: formula 606.6, iteration 603.1
preconditioned: d (angstrom), min, max, steps per factor ten
      20  0.727  83.59  132.3
     200  0.961  83.50  100.0
    2000  0.996  83.49  96.5
quantum wells: widths 8.0, 6.0 angstrom, depth 10.0 eV
Fermi level -4.0 eV from vacuum, kT = 0.10 eV
  d = 40 angstrom: d_eff = 44.64 angstrom
    lambda: quantum 436.45, capacitor 435.23
  d = 80 angstrom: d_eff = 84.64 angstrom
    lambda: quantum 824.94, capacitor 824.31
quantum slope 9.712, a*Ds 9.727 per angstrom
finished without a failed check
```
